# Cross-damping and population trapping in a V system: a numerical check

```python
"""
Result under test: a V system (ground g, excited 1 and 2, real dipoles d1, d2)
in the electromagnetic vacuum obeys a master equation with damping matrix
    gamma_ij = 4 w0^3 (d_i . d_j) / (3 c^3)      (atomic units),
and for degenerate levels with parallel dipoles the population of the dark state
D ~ d2|1> - d1|2> is conserved, so that excited population is trapped.
Symbols: J spectral density of the field, S its principal-value shift,
Gamma = pi J + i S, gram_ij = d_i . d_j, s a radiative shift, theta the dipole angle.
Basis order of all 3x3 matrices: g, 1, 2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10
C_AU = 1.0 / const.fine_structure
HBAR_EV_S = const.hbar / const.e

LOWER = [np.zeros((3, 3), complex) for _ in range(2)]
LOWER[0][0, 1] = 1.0
LOWER[1][0, 2] = 1.0


def dipole_pair(d1, d2, theta):
    """Two dipoles in a plane, enclosing the angle theta."""
    return np.array([[d1, 0.0], [d2 * np.cos(theta), d2 * np.sin(theta)]])


def damping_matrix_ev(energy_ev, dipoles_e_angstrom):
    w = energy_ev / HARTREE_EV
    d = dipoles_e_angstrom / BOHR_ANGSTROM
    return 4 * w**3 * (d @ d.T) / (3 * C_AU**3) * HARTREE_EV


def liouvillian(hamiltonian, gamma):
    """Generator of the master equation acting on row-major vec(rho)."""
    one = np.eye(3)
    gen = -1j * (np.kron(hamiltonian, one) - np.kron(one, hamiltonian.T))
    for i in range(2):
        for j in range(2):
            up_i = LOWER[i].conj().T
            number = up_i @ LOWER[j]
            gen = gen + gamma[i, j] * (np.kron(LOWER[j], up_i.T)
                                       - 0.5 * np.kron(number, one)
                                       - 0.5 * np.kron(one, number.T))
    return gen


def excited_hamiltonian(block):
    h = np.zeros((3, 3), complex)
    h[1:, 1:] = block
    return h


def evolve(gen, rho, time):
    return (expm(gen * time) @ rho.reshape(9)).reshape(3, 3)


def pure(index):
    rho = np.zeros((3, 3), complex)
    rho[index, index] = 1.0
    return rho


# ---- Damping rates: SI golden rule with an explicit sum over polarizations ----
energy_ev, d1_ea, d2_ea = 3.0, 1.0, 0.5
test_dipoles = dipole_pair(d1_ea, d2_ea, np.radians(40.0))
nodes, weights = np.polynomial.legendre.leggauss(12)
angular = np.zeros((2, 2))
n_phi = 24
for x, weight in zip(nodes, weights):
    for phi in 2 * np.pi * np.arange(n_phi) / n_phi:
        pol_a = np.array([x * np.cos(phi), x * np.sin(phi)])
        pol_b = np.array([-np.sin(phi), np.cos(phi)])
        for pol in (pol_a, pol_b):
            proj = test_dipoles @ pol
            angular += weight * 2 * np.pi / n_phi * np.outer(proj, proj)
w_si = energy_ev * const.e / const.hbar
mode_density = w_si**2 / ((2 * np.pi)**3 * const.c**3)
field_squared = const.hbar * w_si / (2 * const.epsilon_0)
golden = (2 * np.pi / const.hbar**2 * field_squared * mode_density
          * angular * (const.e * 1e-10)**2) * HBAR_EV_S
assert np.allclose(golden, damping_matrix_ev(energy_ev, test_dipoles),
                   rtol=1e-6, atol=0)

# ---- Half-range transform of the correlation function, J = w^3 exp(-w/cut) ----
CUT = 2.0


def spectral(w):
    return w**3 * np.exp(-w / CUT) if w > 0 else 0.0


def shift(w):
    if w < 0:
        return quad(lambda x: spectral(x) / (w - x), 0, np.inf)[0]
    near = -quad(spectral, 0, 2 * w, weight="cauchy", wvar=w)[0]
    return near + quad(lambda x: spectral(x) / (w - x), 2 * w, np.inf)[0]


def gamma_from_time(w):
    def integrand(t):
        return 6.0 / (1 / CUT + 1j * t)**4 * np.exp(1j * w * t)
    re = quad(lambda t: integrand(t).real, 0, 200, limit=2000)[0]
    im = quad(lambda t: integrand(t).imag, 0, 200, limit=2000)[0]
    return re + 1j * im


def gamma_from_frequency(w):
    return np.pi * spectral(w) + 1j * shift(w)


for w in (1.0, 1.2, -1.0, -1.2):
    assert abs(gamma_from_time(w) - gamma_from_frequency(w)) < 1e-5


# ---- Generator: double commutator against the reduced equations ----
def double_commutator_generator(levels, dipoles):
    """Second-order generator, averaged over the phase of the optical rotation."""
    energies = np.array([0.0, levels[0], levels[1]])
    cache = {}
    pairs = []
    for axis in range(2):
        d_op = np.zeros((3, 3), complex)
        d_op[0, 1:] = d_op[1:, 0] = dipoles[:, axis]
        lam = np.zeros((3, 3), complex)
        for m in range(3):
            for n in range(3):
                if d_op[m, n] != 0:
                    w = energies[n] - energies[m]
                    if w not in cache:
                        cache[w] = gamma_from_time(w)
                    lam[m, n] = d_op[m, n] * cache[w]
        pairs.append((d_op, lam))

    def apply(rho):
        total = np.zeros((3, 3), complex)
        for phi in np.arange(4) * np.pi / 2:
            u = np.diag([1, np.exp(-1j * phi), np.exp(-1j * phi)])
            turned = u @ rho @ u.conj().T
            out = np.zeros((3, 3), complex)
            for d_op, lam in pairs:
                part = lam @ turned @ d_op - d_op @ lam @ turned
                out += part + part.conj().T
            total += u.conj().T @ out @ u / 4
        return total
    return apply


rng = np.random.default_rng(3)
raw = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
rho_test = raw @ raw.conj().T
rho_test /= np.trace(rho_test)
levels = np.array([1.0, 1.2])
dip = dipole_pair(1.0, 0.7, np.radians(50.0))
gram = dip @ dip.T
a_mat = gram * np.array([gamma_from_frequency(w) for w in levels])[None, :]
s_neg = np.array([shift(-w) for w in levels])
expected = np.zeros((3, 3), complex)
rho_e = rho_test[1:, 1:]
expected[1:, 1:] = (-a_mat @ rho_e - rho_e @ a_mat.conj().T
                    + 1j * rho_test[0, 0] * gram
                    * (s_neg[:, None] - s_neg[None, :]))
expected[0, 0] = 2 * np.trace(a_mat @ rho_e).real
expected[1:, 0] = (-a_mat @ rho_test[1:, 0]
                   + 1j * np.sum(np.diag(gram) * s_neg) * rho_test[1:, 0])
expected[0, 1:] = expected[1:, 0].conj()
direct = double_commutator_generator(levels, dip)(rho_test)
assert np.allclose(direct, expected, atol=1e-4)

# With one common frequency the double commutator becomes the master equation.
h_shift = excited_hamiltonian(shift(1.0) * gram)
h_shift[0, 0] = shift(-1.0) * np.trace(gram)
common = liouvillian(h_shift, 2 * np.pi * spectral(1.0) * gram)
direct = double_commutator_generator(np.array([1.0, 1.0]), dip)(rho_test)
assert np.allclose(direct, (common @ rho_test.reshape(9)).reshape(3, 3), atol=1e-4)

# With unequal frequencies and parallel dipoles the ground-state feeding rate
# can be negative.
dip = dipole_pair(1.0, 0.7, 0.0)
a_mat = (dip @ dip.T) * np.array([gamma_from_frequency(w) for w in levels])[None, :]
rate_mat = a_mat + a_mat.conj().T
det_formula = -0.7**2 * (np.pi**2 * (spectral(1.0) - spectral(1.2))**2
                         + (shift(1.0) - shift(1.2))**2)
assert np.isclose(np.linalg.det(rate_mat).real, det_formula, rtol=1e-6)
vec = np.linalg.eigh(rate_mat)[1][:, 0]
rho_bad = np.zeros((3, 3), complex)
rho_bad[1:, 1:] = np.outer(vec, vec.conj())
feeding = double_commutator_generator(levels, dip)(rho_bad)[0, 0].real
assert feeding < -1e-3

# ---- Dynamics: Schroedinger equation with a discretized field ----
N_MODES, LOW, HIGH, STRENGTH = 500, 0.5, 1.5, 0.002
step = (HIGH - LOW) / N_MODES
modes = LOW + step * (np.arange(N_MODES) + 0.5)


def band_density(w):
    return STRENGTH * w**3 / (2 * np.pi)


band_shift = -quad(band_density, LOW, HIGH, weight="cauchy", wvar=1.0)[0]
largest_error = 0.0
for theta_deg, splitting in ((0.0, 0.0), (50.0, 0.0), (0.0, 0.001)):
    dip = dipole_pair(1.0, 0.7, np.radians(theta_deg))
    gram = dip @ dip.T
    size = 2 + 2 * N_MODES
    h_full = np.zeros((size, size))
    h_full[0, 0], h_full[1, 1] = 1 + splitting / 2, 1 - splitting / 2
    for axis in range(2):
        idx = 2 + axis * N_MODES + np.arange(N_MODES)
        h_full[idx, idx] = modes
        for i in range(2):
            coupling = dip[i, axis] * np.sqrt(band_density(modes) * step)
            h_full[i, idx] = coupling
            h_full[idx, i] = coupling
    values, vectors = np.linalg.eigh(h_full)
    block = np.diag([splitting / 2, -splitting / 2]) + band_shift * gram
    gen = liouvillian(excited_hamiltonian(block), STRENGTH * gram)
    gen_no_cross = liouvillian(excited_hamiltonian(block),
                               STRENGTH * np.diag(np.diag(gram)))
    for time in (300.0, 1000.0, 2000.0):
        amp = vectors[:2] @ (np.exp(-1j * values * time) * vectors[0])
        exact_block = np.outer(amp, amp.conj())
        rho = evolve(gen, pure(1), time)
        error = np.max(np.abs(rho[1:, 1:] - exact_block))
        largest_error = max(largest_error, error)
        assert error < 1e-2
        assert abs(rho[0, 0].real - (1 - np.sum(np.abs(amp)**2))) < 1e-2
    if theta_deg == 0.0 and splitting == 0.0:
        wrong = evolve(gen_no_cross, pure(1), 2000.0)
        no_cross_error = abs(np.trace(wrong[1:, 1:]) - np.trace(exact_block))
        assert no_cross_error > 0.1

# ---- Worked example; times in units of 1/gamma_1 ----
gamma_ev = damping_matrix_ev(energy_ev, dipole_pair(d1_ea, d2_ea, 0.0))
g1, g2, g12 = gamma_ev[0, 0], gamma_ev[1, 1], gamma_ev[0, 1]
scaled = gamma_ev / g1
r = g2 / g1
stationary = []
for s in (0.0, 0.8):
    gen = liouvillian(excited_hamiltonian(s * scaled), scaled)
    stationary.append(evolve(gen, pure(1), 60.0))
final_1 = stationary[0]
assert np.allclose(stationary[0], stationary[1], atol=1e-9)
assert np.isclose(final_1[1, 1].real, r**2 / (1 + r)**2, atol=1e-9)
assert np.isclose(final_1[2, 2].real, r / (1 + r)**2, atol=1e-9)
assert np.isclose(final_1[1, 2].real, -r * np.sqrt(r) / (1 + r)**2, atol=1e-9)
gen_parallel = liouvillian(np.zeros((3, 3)), scaled)
final_2 = evolve(gen_parallel, pure(2), 60.0)
trapped_1 = np.trace(final_1[1:, 1:]).real
trapped_2 = np.trace(final_2[1:, 1:]).real
assert np.isclose(trapped_1, r / (1 + r), atol=1e-9)
assert np.isclose(trapped_2, 1 / (1 + r), atol=1e-9)
final_equal = evolve(liouvillian(np.zeros((3, 3)), np.ones((2, 2))), pure(1), 60.0)
assert np.allclose(final_equal[1:, 1:], [[0.25, -0.25], [-0.25, 0.25]], atol=1e-9)

# Conservation of the dark-state population from a general initial state.
dark = np.array([0.0, d2_ea, -d1_ea]) / np.hypot(d1_ea, d2_ea)
later = evolve(liouvillian(excited_hamiltonian(0.8 * scaled), scaled), rho_test, 3.0)
assert np.isclose(dark @ later @ dark, dark @ rho_test @ dark, atol=1e-10)

table_times = (1.0, 5.0, 20.0)
table = []
for theta_deg in (0, 30, 60, 90):
    gam = damping_matrix_ev(energy_ev, dipole_pair(
        d1_ea, d2_ea, np.radians(theta_deg))) / g1
    root = np.sqrt((gam[0, 0] - gam[1, 1])**2 + 4 * gam[0, 1]**2)
    fast = (gam[0, 0] + gam[1, 1] + root) / 2
    slow = (gam[0, 0] + gam[1, 1] - root) / 2
    weight_fast = (gam[0, 0] - slow) / (fast - slow)
    row = []
    for time in table_times:
        gen = liouvillian(excited_hamiltonian(0.8 * gam), gam)
        pop = np.trace(evolve(gen, pure(1), time)[1:, 1:]).real
        formula = (weight_fast * np.exp(-fast * time)
                   + (1 - weight_fast) * np.exp(-slow * time))
        assert np.isclose(pop, formula, atol=1e-9)
        row.append(pop)
    assert np.isclose(fast * slow, r * np.sin(np.radians(theta_deg))**2, atol=1e-12)
    table.append((theta_deg, fast, slow, row))


def slowest_rate(splitting, s):
    """s is the shift of the bright state, all in units of gamma_1."""
    h_eff = (np.diag([splitting / 2, -splitting / 2])
             + s * scaled / (1 + r) - 0.5j * scaled)
    return np.min(-2 * np.linalg.eigvals(h_eff).imag)


def leak_formula(splitting, s):
    mixing = splitting * d1_ea * d2_ea / (d1_ea**2 + d2_ea**2)
    return mixing**2 * (1 + r) / (s**2 + (1 + r)**2 / 4)


# The formula is of leading order in the splitting, hence the tolerances.
assert np.isclose(slowest_rate(0.01, 0.7), leak_formula(0.01, 0.7), rtol=0.03)
splitting = 0.1
leak_exact, leak_approx = slowest_rate(splitting, 0.0), leak_formula(splitting, 0.0)
assert np.isclose(leak_exact, leak_approx, rtol=0.03)

wavelength = const.h * const.c / (energy_ev * const.e) * 1e10
print(f"transition energy: {energy_ev:.1f} eV")
print(f"dipoles d1, d2: {d1_ea:.1f}, {d2_ea:.1f} e angstrom")
print(f"wavelength: {wavelength:.0f} angstrom")
print(f"gamma_1: {g1:.4e} eV")
print(f"gamma_2: {g2:.4e} eV")
print(f"gamma_12, parallel dipoles: {g12:.4e} eV")
print(f"bright-state rate gamma_1 + gamma_2: {g1 + g2:.4e} eV")
print(f"lifetime 1/gamma_1 (conversion): {HBAR_EV_S / g1 * 1e9:.3f} ns")
print("final state from |1>, degenerate parallel dipoles (no unit):")
print(f"  rho_11 = {final_1[1, 1].real:.4f}, rho_22 = {final_1[2, 2].real:.4f}")
print(f"  rho_12 = {final_1[1, 2].real:.4f}, rho_gg = {final_1[0, 0].real:.4f}")
print(f"trapped fraction from |1>: {trapped_1:.4f} (no unit)")
print(f"trapped fraction from |2>: {trapped_2:.4f} (no unit)")
print("equal parallel dipoles, final state from |1> (no unit):")
print(f"  rho_11 = {final_equal[1, 1].real:.4f}, "
      f"rho_22 = {final_equal[2, 2].real:.4f}, "
      f"rho_12 = {final_equal[1, 2].real:.4f}")
print("excited population from |1> at gamma_1 t = 1, 5, 20 (no unit):")
for theta_deg, fast, slow, row in table:
    print(f"  theta = {theta_deg:2d} deg: "
          + ", ".join(f"{p:.6f}" for p in row))
print("decay rates gamma_plus, gamma_minus:")
for theta_deg, fast, slow, row in table:
    print(f"  theta = {theta_deg:2d} deg: {fast * g1:.4e}, "
          f"{abs(slow) * g1 if abs(slow) > 1e-12 else 0.0:.4e} eV")
print(f"level splitting for the leak: {splitting * g1:.4e} eV")
print(f"leak rate, eigenvalue: {leak_exact * g1:.4e} eV")
print(f"leak rate, leading-order formula: {leak_approx * g1:.4e} eV")
print("discretized-field test, model units:")
print(f"  largest excited-block deviation at the sampled times: {largest_error:.1e} (no unit)")
print(f"  population error without cross-damping: {no_cross_error:.3f} (no unit)")
print(f"negative feeding rate found, unequal frequencies: {feeding:.4f} (model units)")
print("no test failed")
```

Running it gives:

```
transition energy: 3.0 eV
dipoles d1, d2: 1.0, 0.5 e angstrom
wavelength: 4133 angstrom
gamma_1: 6.7468e-08 eV
gamma_2: 1.6867e-08 eV
gamma_12, parallel dipoles: 3.3734e-08 eV
bright-state rate gamma_1 + gamma_2: 8.4334e-08 eV
lifetime 1/gamma_1 (conversion): 9.756 ns
final state from |1>, degenerate parallel dipoles (no unit):
  rho_11 = 0.0400, rho_22 = 0.1600
  rho_12 = -0.0800, rho_gg = 0.8000
trapped fraction from |1>: 0.2000 (no unit)
trapped fraction from |2>: 0.8000 (no unit)
equal parallel dipoles, final state from |1> (no unit):
  rho_11 = 0.2500, rho_22 = 0.2500, rho_12 = -0.2500
excited population from |1> at gamma_1 t = 1, 5, 20 (no unit):
  theta =  0 deg: 0.429204, 0.201544, 0.200000
  theta = 30 deg: 0.413624, 0.135095, 0.060815
  theta = 60 deg: 0.382963, 0.039355, 0.002571
  theta = 90 deg: 0.367879, 0.006738, 0.000000
decay rates gamma_plus, gamma_minus:
  theta =  0 deg: 8.4334e-08, 0.0000e+00 eV
  theta = 30 deg: 8.0814e-08, 3.5203e-09 eV
  theta = 60 deg: 7.2574e-08, 1.1760e-08 eV
  theta = 90 deg: 6.7468e-08, 1.6867e-08 eV
level splitting for the leak: 6.7468e-09 eV
leak rate, eigenvalue: 3.4363e-10 eV
leak rate, leading-order formula: 3.4543e-10 eV
discretized-field test, model units:
  largest excited-block deviation at the sampled times: 1.6e-03 (no unit)
  population error without cross-damping: 0.278 (no unit)
negative feeding rate found, unequal frequencies: -0.1880 (model units)
no test failed
```
